# Factorization of one-body coupling coefficients into segment values by spin recoupling: a numerical check

```python
# Result under test (unitary group approach, one-body coupling coefficients).
# E_pq = sum_sigma a+_{p sigma} a_{q sigma}. A CSF is a step vector d (0 empty, 1 spin up-coupled,
# 2 down-coupled, 3 doubly occupied); b_k = 2 S_k is twice the running spin. For p<q
# and d'_k = d_k at all levels outside p..q (the element is zero otherwise)
#   <d'|E_pq|d> = bottom(p) * prod middle(k) * top(q),
# each factor depending only on (d'_k, d_k), ket b_k and, at middle levels,
# delta = b'_{k-1}-b_{k-1} = +-1.
# conv 'gen': genealogical CG phases; 'gt': Gelfand-Tsetlin phases; 'nosign': control that
# drops the fermion sign. The variables j, b, m and M hold doubled spins; orbital indices are 0-based.
import os
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from math import sqrt, comb, prod
from functools import lru_cache
from itertools import combinations
from scipy.sparse import csr_matrix
from scipy import constants as sc
from sympy import Rational as R
from sympy.physics.wigner import clebsch_gordan, wigner_6j
from pyscf import gto, fci

OCC = (0, 1, 1, 2)
DB = (0, 1, -1, 0)

@lru_cache(None)
def cg(j1, m1, j2, m2, J, M):
    if abs(m1) > j1 or abs(m2) > j2 or abs(M) > J or m1 + m2 != M or J < abs(j1 - j2) or J > j1 + j2:
        return 0.0
    return float(clebsch_gordan(R(j1, 2), R(j2, 2), R(J, 2), R(m1, 2), R(m2, 2), R(M, 2)))

# ---------- derived segment values ----------
def A(b, r, s): return sqrt((b + r) / (b + s))
def Cf(b, r): return sqrt((b + r - 1) * (b + r + 1)) / (b + r)

def bottom(dp, d, b, conv):
    if d == 0 and dp in (1, 2): return 1.0
    if (dp, d) == (3, 1): return A(b, 1, 0)
    if (dp, d) == (3, 2): return A(b, 1, 2) if conv == 'gt' else -A(b, 1, 2)
    return 0.0

def middle(dp, d, dl, b, conv):
    gt = conv == 'gt'
    if (dp, d) == (0, 0): return 1.0
    if (dp, d) == (3, 3): return -1.0 if gt else 1.0
    if (dp, d) == (1, 1): w = -1.0 if dl == 1 else (Cf(b, 0) if gt else -Cf(b, 0))
    elif (dp, d) == (2, 2): w = -1.0 if dl == -1 else (Cf(b, 2) if gt else -Cf(b, 2))
    elif (dp, d, dl) == (2, 1, 1): w = 1.0 / b
    elif (dp, d, dl) == (1, 2, -1): w = -1.0 / (b + 2)
    else: return 0.0
    return -w if conv == 'nosign' else w

def top(dp, d, b, conv):
    if dp == 0 and d in (1, 2): return 1.0
    if (dp, d) == (2, 3): return A(b, 2, 1)
    if (dp, d) == (1, 3): return A(b, 0, 1) if conv == 'gt' else -A(b, 0, 1)
    return 0.0

@lru_cache(None)
def bvals(d):
    out = [0]
    for s in d: out.append(out[-1] + DB[s])
    return out

def open_chain(bra, ket, p, last, conv):
    if bra[:p] != ket[:p]: return [0.0]
    bb, bk = bvals(bra), bvals(ket)
    ws = [bottom(bra[p], ket[p], bk[p + 1], conv)]
    for k in range(p + 1, last + 1):
        if ws[-1] == 0.0: break
        ws.append(middle(bra[k], ket[k], bb[k] - bk[k], bk[k + 1], conv))
    return ws

def segments(bra, ket, p, q, conv):
    if bra[q + 1:] != ket[q + 1:]: return [0.0]
    return open_chain(bra, ket, p, q - 1, conv) + [top(bra[q], ket[q], bvals(ket)[q + 1], conv)]

def walks(n, N, b):
    cur = [((), 0, 0)]
    for _ in range(n):
        cur = [(d + (s,), e + OCC[s], x + DB[s]) for d, e, x in cur for s in range(4)
               if x + DB[s] >= 0 and e + OCC[s] <= N]
    return [d for d, e, x in cur if e == N and x == b]

def excitation_pairs(W):
    n = len(W[0]); by = {}
    for i, d in enumerate(W): by.setdefault(tuple(OCC[s] for s in d), []).append(i)
    for j, d in enumerate(W):
        for p, q in combinations(range(n), 2):
            o = [OCC[s] for s in d]; o[p] += 1; o[q] -= 1
            for i in by.get(tuple(o), ()): yield i, j, p, q

def E_segment(W, conv):
    n, D = len(W[0]), len(W)
    E = np.zeros((n, n, D, D))
    for i, j, p, q in excitation_pairs(W):
        E[p, q, i, j] = E[q, p, j, i] = prod(segments(W[i], W[j], p, q, conv))
    for p in range(n): E[p, p] = np.diag([float(OCC[d[p]]) for d in W])
    return E

# ---------- explicit determinants (spin orbital 2k alpha, 2k+1 beta, ascending string) ----------
@lru_cache(None)
def expand(d, M):
    b = bvals(d); cur = [(0, 0, 1.0)]
    for k, s in enumerate(d):
        if s == 3: cur = [(x | 3 << 2 * k, m, c) for x, m, c in cur]
        elif s:
            cur = [(x | 1 << (2 * k + (t < 0)), m + t, c * cg(b[k], m, 1, t, b[k + 1], m + t))
                   for x, m, c in cur for t in (1, -1) if cg(b[k], m, 1, t, b[k + 1], m + t) != 0.0]
    return {x: c for x, m, c in cur if m == M}

def sgn(x, i): return -1 if (x & ((1 << i) - 1)).bit_count() & 1 else 1

def hop(x, i, j):
    if not x >> j & 1: return None
    y = x ^ (1 << j)
    if y >> i & 1: return None
    return y | 1 << i, sgn(x, j) * sgn(y, i)

@lru_cache(None)
def dets(n, N, M):
    na, nb = (N + M) // 2, (N - M) // 2
    if nb < 0 or na > n: return {}
    L = [sum(1 << 2 * i for i in a) | sum(2 << 2 * i for i in c)
         for a in combinations(range(n), na) for c in combinations(range(n), nb)]
    return {x: i for i, x in enumerate(L)}

@lru_cache(None)
def det_operators(n, N, M):
    ix, up = dets(n, N, M), dets(n, N, M + 2); D = len(ix); E = {}
    for p in range(n):
        for q in range(n):
            r, c, v = [], [], []
            for x, j in ix.items():
                for s in (0, 1):
                    h = hop(x, 2 * p + s, 2 * q + s)
                    if h: r.append(ix[h[0]]); c.append(j); v.append(float(h[1]))
            E[p, q] = csr_matrix((v, (r, c)), shape=(D, D))
    Sp = np.zeros((len(up), D)); mz = np.zeros(D); S2 = []
    for k in range(n):
        for x, j in ix.items():
            mz[j] += 0.5 * ((x >> 2 * k & 1) - (x >> 2 * k + 1 & 1))
            h = hop(x, 2 * k, 2 * k + 1)
            if h: Sp[up[h[0]], j] += h[1]
        S2.append(Sp.T @ Sp + np.diag(mz * (mz + 1)))
    return E, S2

# ---------- recoupling of j x 1/2 x 1/2 ----------
err_x = 0.0
for j in range(0, 9):
    x = j + 1
    for u in (1, -1):
        for v in (1, -1):
            for J in (j - 2, j, j + 2):
                a, c = j + u, j + v
                if min(a, c, J) < 0 or abs(J - a) != 1 or abs(J - c) != 1: continue
                M = J % 2
                s = sum(cg(j, M - m - t, 1, m, a, M - t) * cg(a, M - t, 1, t, J, M)
                        * cg(j, M - m - t, 1, t, c, M - m) * cg(c, M - m, 1, m, J, M)
                        for m in (1, -1) for t in (1, -1))
                closed = 1.0 if J != j else (-u / x if u == v else sqrt(x * x - 1) / x)
                six = (-1) ** ((2 + a + c) // 2) * sqrt((a + 1) * (c + 1)) * float(
                    wigner_6j(R(1, 2), R(j, 2), R(a, 2), R(1, 2), R(J, 2), R(c, 2)))
                err_x = max(err_x, abs(s - closed), abs(s - six))
        if j + u >= 0:
            M = j % 2
            s = sqrt(2) * sum(cg(j, M, 1, m, j + u, M + m) * cg(j + u, M + m, 1, -m, j, M)
                              * cg(1, m, 1, -m, 0, 0) for m in (1, -1))
            err_x = max(err_x, abs(s - u * sqrt((x + u) / x)))
assert err_x < 1e-12

# ---------- reduced element of T = a+_p (-1)^N on four orbitals ----------
err_t = 0.0; n_t = 0
for N in range(8):
    for b in range(N % 2, 5, 2):
        for bp in (b - 1, b + 1):
            if bp < 0: continue
            bras = walks(4, N + 1, bp)
            for ket in walks(4, N, b):
                for M in range(-b, b + 1, 2):
                    for t in (1, -1):
                        if abs(M + t) > bp: continue
                        for p in range(4):
                            i = 2 * p + (t < 0)
                            vec = {x | 1 << i: c * sgn(x, i) * (-1) ** N
                                   for x, c in expand(ket, M).items() if not x >> i & 1}
                            for bra in bras:
                                s = sum(c * vec.get(x, 0.0) for x, c in expand(bra, M + t).items())
                                f = cg(b, M, 1, t, bp, M + t) * prod(open_chain(bra, ket, p, 3, 'gen'))
                                err_t = max(err_t, abs(s - f)); n_t += 1
assert err_t < 1e-12

# ---------- all irreps of six orbitals ----------
def gt_rows(d):
    rows = [[]]; a = 0; b = bvals(d)
    for k, s in enumerate(d):
        a += s >= 2
        rows.append([2] * a + [1] * b[k + 1] + [0] * (k + 1 - a - b[k + 1]))
    return rows

def gt_formula(bra, ket, k):
    rb, rk = gt_rows(bra), gt_rows(ket)
    if any(rb[r] != rk[r] for r in range(len(rb)) if r != k): return 0.0
    i = [r for r in range(k) if rb[k][r] != rk[k][r]]
    assert len(i) == 1
    i = i[0]; L = lambda r: [m - t for t, m in enumerate(rk[r])]
    l = L(k)[i]
    num = prod(y - l for y in L(k + 1)) * prod(y - l - 1 for y in L(k - 1))
    den = prod((y - l) * (y - l - 1) for t, y in enumerate(L(k)) if t != i)
    return sqrt(abs(num / den))

n = 6; err_e = err_s = err_ph = err_gt = 0.0; n_irr = n_nz = 0; min_el = 0.0; store = {}
for N in range(2 * n + 1):
    for b in range(N % 2, min(N, 2 * n - N) + 1, 2):
        W = walks(n, N, b); D = len(W); a = (N - b) // 2
        assert D == len(dets(n, N, b)) - len(dets(n, N, b + 2))
        assert D * (n + 1) == (b + 1) * comb(n + 1, a) * comb(n + 1, n - a - b)
        E = E_segment(W, 'gen'); n_irr += 1
        n_nz += sum(int(np.count_nonzero(E[p, q])) for p, q in combinations(range(n), 2))
        for M in {b, b % 2}:
            ix = dets(n, N, M); Ed, S2 = det_operators(n, N, M)
            C = np.zeros((len(ix), D))
            for j, d in enumerate(W):
                for x, c in expand(d, M).items(): C[ix[x], j] = c
            err_s = max(err_s, abs(C.T @ C - np.eye(D)).max())
            for k in range(n):
                ev = np.array([bvals(d)[k + 1] / 2 * (bvals(d)[k + 1] / 2 + 1) for d in W])
                err_s = max(err_s, abs(S2[k] @ C - C * ev).max())
            for p in range(n):
                for q in range(n):
                    err_e = max(err_e, abs(Ed[p, q] @ C - C @ E[p, q]).max())
            if (N, b, M) == (6, 2, 2):
                Eb = E_segment(W, 'nosign')
                err_control = max(abs(Ed[p, q] @ C - C @ Eb[p, q]).max()
                                  for p, q in combinations(range(n), 2))
        eps = np.array([prod((-1) ** bvals(d)[k + 1] for k in range(n) if d[k] >= 2) for d in W])
        G = E_segment(W, 'gt')
        err_ph = max(err_ph, abs(G - E * np.outer(eps, eps)).max())
        min_el = min(min_el, min((E[k, k + 1] * np.outer(eps, eps)).min() for k in range(n - 1)))
        for i, j, p, q in excitation_pairs(W):
            if q == p + 1: err_gt = max(err_gt, abs(G[p, q, i, j] - gt_formula(W[i], W[j], p + 1)))
        if N == 6: store[b] = E
assert err_e < 1e-11 and err_s < 1e-11 and err_ph < 1e-13 and err_gt < 1e-12 and min_el >= 0.0
assert err_control > 0.1
E = store[2]
err_c = max(abs(E[p, p + 1] @ E[p + 1, q] - E[p + 1, q] @ E[p, p + 1] - E[p, q]).max()
            for p in range(n) for q in range(p + 2, n))
assert err_c < 1e-12
print(f"recoupling closed form vs CG sums and 6j, max error: {err_x:.1e}")
print(f"matrix elements of T compared (n=4): {n_t}, max error: {err_t:.1e}")
print(f"irreps tested (n=6): {n_irr}, nonzero elements with p<q: {n_nz}")
print(f"max |E_det C - C E_seg|: {err_e:.1e}")
print(f"orthonormality and S_k^2, max error: {err_s:.1e}")
print(f"rephased table error: {err_ph:.1e}, Gelfand-Tsetlin formula error: {err_gt:.1e}")
print(f"nested commutator error (N=6,S=1): {err_c:.1e}")
print(f"control without fermion sign, max error: {err_control:.4f}")

# ---------- worked loop ----------
bra, ket, p, q = (1, 3, 1, 1, 2, 0), (1, 1, 1, 2, 2, 1), 1, 5
print("loop <131120|E_26|111221>, N=6, S=1, M=1 (dimensionless)")
print("bra b_k:", bvals(bra)[1:], " ket b_k:", bvals(ket)[1:])
wg, wt = segments(bra, ket, p, q, 'gen'), segments(bra, ket, p, q, 'gt')
for k in range(p, q + 1):
    print(f"level {k+1}: d'd={bra[k]}{ket[k]} b={bvals(ket)[k+1]} "
          f"delta_below={bvals(bra)[k]-bvals(ket)[k]:+d} W_gen={wg[k-p]:+.6f} W_GT={wt[k-p]:+.6f}")
print(f"product gen: {prod(wg):+.6f}, product GT: {prod(wt):+.6f}")
phase = lambda d: prod((-1) ** bvals(d)[k + 1] for k in range(6) if d[k] >= 2)
print(f"phases eps(bra)={phase(bra):+d}, eps(ket)={phase(ket):+d}")
vec = {}
for x, c in expand(ket, 2).items():
    for s in (0, 1):
        h = hop(x, 2 * p + s, 2 * q + s)
        if h: vec[h[0]] = vec.get(h[0], 0.0) + c * h[1]
name = lambda x: "".join("0ab2"[x >> 2 * k & 3] for k in range(6))
print(f"determinants with nonzero weight: bra {len(expand(bra, 2))}, ket {len(expand(ket, 2))}")
total = 0.0
for x, c in sorted(expand(bra, 2).items()):
    total += c * vec.get(x, 0.0)
    print(f"det {name(x)}: bra coeff {c:+.6f}, <det|E_26|ket> {vec.get(x, 0.0):+.6f}, "
          f"product {c*vec.get(x, 0.0):+.6f}")
print(f"determinant sum: {total:+.6f}")
assert abs(total - prod(wg)) < 1e-13 and abs(total * phase(bra) * phase(ket) - prod(wt)) < 1e-13

# ---------- linear H6, STO-3G, Loewdin orbitals ----------
spacing = 150e-12
a0 = sc.physical_constants['Bohr radius'][0]
aJ = sc.physical_constants['Hartree energy'][0] / 1e-18
mol = gto.M(atom=[('H', (0, 0, i * spacing / a0)) for i in range(6)], unit='Bohr',
            basis='sto-3g', verbose=0)
w, U = np.linalg.eigh(mol.intor('int1e_ovlp')); X = U @ np.diag(w ** -0.5) @ U.T
h = X @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X
eri = np.ascontiguousarray(np.einsum('abcd,ap,bq,cr,ds->pqrs', mol.intor('int2e'), X, X, X, X, optimize=True))
hk = h - 0.5 * np.einsum('pqqs->ps', eri)
levels = {}
for b, E in store.items():
    V = np.tensordot(eri, E, axes=([2, 3], [0, 1]))
    H = np.tensordot(hk, E, axes=2) + 0.5 * sum(E[p, q] @ V[p, q] for p in range(6) for q in range(6))
    levels[b] = np.linalg.eigvalsh(H) + mol.energy_nuc()
Hd = fci.direct_spin1.pspace(h, eri, 6, (3, 3), np=400)[1]
ref = np.linalg.eigvalsh(Hd) + mol.energy_nuc()
allev = np.sort(np.concatenate(list(levels.values())))
assert len(ref) == len(allev) == 400
err_h = abs(allev - ref).max() * aJ
assert err_h < 1e-9
print(f"H6 spacing: {spacing*1e12:.1f} pm, nuclear repulsion: {mol.energy_nuc()*aJ:.6f} aJ")
print(f"h_26: {h[1,5]*aJ:+.6e} aJ, h_26 x loop value: {h[1,5]*aJ*prod(wg):+.6e} aJ")
for b in sorted(levels):
    print(f"S={b//2}: CSFs {len(levels[b])}, lowest energy {levels[b][0]*aJ:.6f} aJ")
print(f"determinants M=0: {len(ref)}, lowest energy {ref[0]*aJ:.6f} aJ")
print(f"max eigenvalue difference CSF vs determinant: {err_h:.1e} aJ")
gap = (levels[2][0] - levels[0][0]) * aJ
print(f"singlet-triplet gap: {gap:.6f} aJ = {gap*1e-18/sc.e:.5f} eV")
print("checks complete")
```

Running it gives:

```
recoupling closed form vs CG sums and 6j, max error: 4.4e-16
matrix elements of T compared (n=4): 28800, max error: 3.3e-16
irreps tested (n=6): 28, nonzero elements with p<q: 14776
max |E_det C - C E_seg|: 3.3e-16
orthonormality and S_k^2, max error: 8.9e-16
rephased table error: 0.0e+00, Gelfand-Tsetlin formula error: 2.2e-16
nested commutator error (N=6,S=1): 4.4e-16
control without fermion sign, max error: 2.4495
loop <131120|E_26|111221>, N=6, S=1, M=1 (dimensionless)
bra b_k: [1, 1, 2, 3, 2, 2]  ket b_k: [1, 2, 3, 2, 1, 2]
level 2: d'd=31 b=2 delta_below=+0 W_gen=+1.224745 W_GT=+1.224745
level 3: d'd=11 b=3 delta_below=-1 W_gen=-0.942809 W_GT=+0.942809
level 4: d'd=12 b=2 delta_below=-1 W_gen=-0.250000 W_GT=-0.250000
level 5: d'd=22 b=1 delta_below=+1 W_gen=-0.942809 W_GT=+0.942809
level 6: d'd=01 b=2 delta_below=+1 W_gen=+1.000000 W_GT=+1.000000
product gen: -0.272166, product GT: -0.272166
phases eps(bra)=-1, eps(ket)=-1
determinants with nonzero weight: bra 4, ket 10
det b2aaa0: bra coeff -0.288675, <det|E_26|ket> +0.235702, product -0.068041
det a2baa0: bra coeff -0.288675, <det|E_26|ket> +0.235702, product -0.068041
det a2aba0: bra coeff -0.288675, <det|E_26|ket> -0.235702, product +0.068041
det a2aab0: bra coeff +0.866025, <det|E_26|ket> -0.235702, product -0.204124
determinant sum: -0.272166
H6 spacing: 150.0 pm, nuclear repulsion: 13.381050 aJ
h_26: +2.542050e-03 aJ, h_26 x loop value: -6.918583e-04 aJ
S=0: CSFs 175, lowest energy -13.059901 aJ
S=1: CSFs 189, lowest energy -12.830703 aJ
S=2: CSFs 35, lowest energy -12.159383 aJ
S=3: CSFs 1, lowest energy -11.217872 aJ
determinants M=0: 400, lowest energy -13.059901 aJ
max eigenvalue difference CSF vs determinant: 6.2e-14 aJ
singlet-triplet gap: 0.229198 aJ = 1.43054 eV
checks complete
```
